# The Mori-Ando sum rule: potential shapes, couplings and their weights: a numerical check

```python
"""Mori-Ando sum rule in the dielectric continuum model (atomic units).

Claim: for any density rho(z) = conj(psi_f) psi_i and in-plane wavevector q,
  F_confined + F_interface + F_halfspace = F_bulk,
  F_bulk = double integral of conj(rho(z)) rho(z') exp(-q|z-z'|),
if every interface potential shape is counted once.
Physical couplings |M|^2 carry an extra weight 1/(d eps_alpha/d omega),
eps_alpha being the effective dielectric function of the mode class.
Material 1 fills |z| < d/2, material 2 the rest.
M2 below means area times |M|^2, in hartree^2 bohr^2.
"""
import numpy as np
from numpy.polynomial import legendre
from scipy.optimize import brentq
from scipy.constants import physical_constants

HARTREE_MEV = 1000 * physical_constants["Hartree energy in eV"][0]
BOHR_NM = 1e9 * physical_constants["Bohr radius"][0]
ORDER = 16


def panels(edges):
    """Composite Gauss-Legendre nodes and weights."""
    x, w = legendre.leggauss(ORDER)
    half = np.diff(edges) / 2
    mid = (edges[1:] + edges[:-1]) / 2
    nodes = mid[:, None] + half[:, None] * x
    return nodes.ravel(), (half[:, None] * w).ravel()


# ---------- electron states of a finite square well ----------
d, mass, barrier = 100.0, 0.07, 0.012
a = d / 2
PANEL = 10.0
z, wz = panels(np.arange(-1050.0, 1051.0, PANEL))
kmax = np.sqrt(2 * mass * barrier)


def kappa_of(k):
    return np.sqrt(max(kmax**2 - k**2, 0.0))


k1 = brentq(lambda k: k * np.sin(k * a) - kappa_of(k) * np.cos(k * a),
            1e-6, min(kmax, np.pi / d))
k2 = brentq(lambda k: k * np.cos(k * a) + kappa_of(k) * np.sin(k * a),
            np.pi / d, min(kmax, 2 * np.pi / d))
tail1 = np.exp(-kappa_of(k1) * np.maximum(abs(z) - a, 0))
tail2 = np.exp(-kappa_of(k2) * np.maximum(abs(z) - a, 0))
zin = np.clip(z, -a, a)
psi1 = np.cos(k1 * zin) * tail1
psi2 = np.sin(k2 * zin) * tail2
psi1 /= np.sqrt(np.sum(wz * psi1**2))
psi2 /= np.sqrt(np.sum(wz * psi2**2))
packet = np.exp(-(z - 40)**2 / (2 * 25.0**2) + 0.05j * z)
packet /= np.sum(wz * abs(packet))
names = ["1-1", "1-2", "2-2", "packet"]
rho = np.array([psi1**2, psi1 * psi2, psi2**2, packet]).T
wrho = wz[:, None] * rho

# ---------- bulk form factor from bulk plane waves ----------
kz, wk = panels(np.concatenate([np.linspace(0, 0.4, 21),
                                np.linspace(0.4, 3.0, 27)[1:]]))
wave = np.exp(-1j * np.outer(kz, z))
spectrum = abs(wave @ wrho)**2 + abs(wave.conj() @ wrho)**2
del wave


def bulk(q):
    return (wk * 2 * q / (q**2 + kz**2) / (2 * np.pi)) @ spectrum


def bulk_direct(q):
    """Real-space double integral, split at the kink z = z'."""
    # pairs of different panels: the kernel is smooth there
    kernel = np.exp(-q * abs(z[:, None] - z))
    block = np.arange(len(z)) // ORDER
    kernel[block[:, None] == block] = 0.0
    far = np.sum(wrho.conj() * (kernel @ wrho), axis=0).real
    # same panel: integrate z' from the panel's left end up to z, and
    # double the real part, since the kernel is symmetric
    x, w = legendre.leggauss(ORDER)
    n = np.arange(ORDER)
    project = ((2 * n + 1) / 2)[:, None] * legendre.legvander(
        x, ORDER - 1).T * w
    primitive = legendre.legval(x, legendre.legint(np.eye(ORDER), lbnd=-1))
    half = PANEL / 2
    upto = half * (primitive.T @ project)
    upto = upto * np.exp(-q * half * (x[:, None] - x))
    shape = (-1, ORDER, rho.shape[1])
    inner = np.einsum("ij,pjs->pis", upto, rho.reshape(shape))
    near = 2 * np.sum(wrho.reshape(shape).conj() * inner, axis=(0, 1)).real
    return far + near


# ---------- explicit mode sums for any list of interfaces ----------
def sine_powers(cuts):
    """Squared sine overlaps of finite layers and of both half-spaces."""
    layers = []
    for left, right in zip(cuts[:-1], cuts[1:]):
        inside = (z > left) & (z < right)
        width = right - left
        km = np.arange(1, int(3.1 * width / np.pi) + 1) * np.pi / width
        s = np.sin(np.outer(km, z[inside] - left))
        layers.append((width, km, abs(s @ wrho[inside])**2))
    outer = []
    for inside, dist in ((z < cuts[0], cuts[0] - z),
                         (z > cuts[-1], z - cuts[-1])):
        s = np.sin(np.outer(kz, dist[inside]))
        outer.append(abs(s @ wrho[inside])**2)
    return layers, outer


def confined_and_half(powers, q):
    layers, outer = powers
    conf = np.zeros(rho.shape[1])
    for width, km, p in layers:
        conf = conf + (4 * q / width / (q**2 + km**2)) @ p
    half = (wk * 4 * q / np.pi / (q**2 + kz**2)) @ (outer[0] + outer[1])
    return conf, half


def interface_general(cuts, q):
    """Shapes equal to 1 at one interface and 0 at all others."""
    u = np.zeros((len(cuts), len(z)))
    left, right = z < cuts[0], z > cuts[-1]
    u[0, left] = np.exp(-q * (cuts[0] - z[left]))
    u[-1, right] = np.exp(-q * (z[right] - cuts[-1]))
    for j in range(len(cuts) - 1):
        lo, hi = cuts[j], cuts[j + 1]
        s = (z > lo) & (z < hi)
        u[j, s] = np.sinh(q * (hi - z[s])) / np.sinh(q * (hi - lo))
        u[j + 1, s] = np.sinh(q * (z[s] - lo)) / np.sinh(q * (hi - lo))
    b = u @ wrho
    pos = np.array(cuts)
    link = np.exp(-q * abs(pos[:, None] - pos))
    return np.einsum("ji,jk,ki->i", b.conj(), link, b).real


def interface_parity(q):
    """Even and odd interface form factors of the symmetric layer."""
    decay = np.exp(-q * np.maximum(abs(z) - a, 0))
    even = np.cosh(q * zin) / np.cosh(q * a) * decay
    odd = np.sinh(q * zin) / np.sinh(q * a) * decay
    return ((1 + np.exp(-q * d)) / 2 * abs(even @ wrho)**2,
            (1 - np.exp(-q * d)) / 2 * abs(odd @ wrho)**2)


q_list = [0.005, 0.02, 0.08]
q0 = 0.02
# wavevector cutoffs near 3/bohr leave tails below 1e-6
TAIL = 2e-6
worst = 0.0
for cuts in ([10.0], [-a, a], [-a, 10.0, a]):
    powers = sine_powers(cuts)
    for q in q_list:
        conf, half = confined_and_half(powers, q)
        total = conf + half + interface_general(cuts, q)
        worst = max(worst, np.max(abs(total - bulk(q))))
assert worst < TAIL

well_powers = sine_powers([-a, a])
table = {}
for q in q_list:
    conf, half = confined_and_half(well_powers, q)
    even, odd = interface_parity(q)
    table[q] = (conf, even, odd, half, bulk(q))
    assert np.max(abs(conf + even + odd + half - bulk(q))) < TAIL

# bulk plane-wave integral against the real-space double integral
assert np.max(abs(bulk_direct(q0) - bulk(q0))) < 1e-7


# ---------- dielectric functions: (eps_inf, eps_0, omega_TO) ----------
def eps(mat, w):
    e_inf, e_0, wt = mat
    return e_inf + (e_0 - e_inf) * wt**2 / (wt**2 - w**2)


def slope(mat, w):
    e_inf, e_0, wt = mat
    return (e_0 - e_inf) * wt**2 * 2 * w / (wt**2 - w**2)**2


def omega_lo(mat):
    return mat[2] * np.sqrt(mat[1] / mat[0])


def class_data(m1, m2, q):
    """For each class: [(frequency, slope)], static strength beta."""
    out = []
    for m in (m1, m2):
        wl = omega_lo(m)
        out.append(([(wl, slope(m, wl))], 1 / m[0] - 1 / m[1]))
    for t in (np.tanh(q * a), 1 / np.tanh(q * a)):
        def mix(x, y, t=t):
            return (t * x + y) / (1 + t)

        def f(w):
            return mix(eps(m1, w), eps(m2, w))
        lo, hi = sorted((m1[2], m2[2]))
        roots = [brentq(f, lo * (1 + 1e-7), hi * (1 - 1e-7), xtol=1e-15),
                 brentq(f, hi * (1 + 1e-7), 3 * hi, xtol=1e-15)]
        modes = [(w, mix(slope(m1, w), slope(m2, w))) for w in roots]
        beta = 1 / mix(m1[0], m2[0]) - 1 / mix(m1[1], m2[1])
        assert abs(sum(2 / w / s for w, s in modes) / beta - 1) < 1e-6
        out.append((modes, beta))
    return out


# ---------- lattice dynamics on a mesh, coupled to Poisson ----------
steps = 1.015**np.arange(124)
outside = a + np.cumsum(steps)
nodes = np.concatenate([-outside[::-1], np.linspace(-a, a, 101), outside])
h = np.diff(nodes)
ne = len(h)
grad = np.zeros((2 * ne, ne + 1))
row = np.arange(ne)
grad[row, row], grad[row, row + 1] = -1 / h, 1 / h
grad[ne + row, row] = grad[ne + row, row + 1] = q0 / 2
grad = grad[:, 1:-1]
hats = np.array([np.interp(z, nodes, e) for e in np.eye(ne + 1)[1:-1]])
load = hats @ wrho
in_well = abs((nodes[1:] + nodes[:-1]) / 2) < a


def lattice_modes(m1, m2):
    """Frequencies and M2 of all normal modes, for each density."""
    par = [np.tile(np.where(in_well, x, y), 2) for x, y in zip(m1, m2)]
    e_inf, e_0, wt = par
    hh = np.tile(h, 2)
    gamma = np.sqrt((e_0 - e_inf) * wt**2 / (4 * np.pi))
    stiff = grad.T @ ((e_inf * hh)[:, None] * grad)
    source = (gamma * np.sqrt(hh))[:, None] * grad
    potential = 4 * np.pi * np.linalg.solve(stiff, source.T)
    dyn = np.diag(wt**2) + source @ potential
    w2, vec = np.linalg.eigh((dyn + dyn.T) / 2)
    w = np.sqrt(w2)
    overlap = (potential @ vec).T @ load
    return w, abs(overlap)**2 / (2 * w[:, None])


mat1, mat2 = (11.0, 13.0, 0.0012), (8.0, 10.0, 0.0016)
conf, even, odd, half, fb = table[q0]
factors = [conf, half, even, odd]
classes = class_data(mat1, mat2, q0)
w_num, m2_num = lattice_modes(mat1, mat2)
special = [omega_lo(mat1), omega_lo(mat2), mat1[2], mat2[2]]
free = np.all([abs(w_num - s) > 2e-6 for s in special], axis=0)
assert free.sum() == 4          # two interface shapes, two branches each
found = np.zeros(4)
strength = {}
for ic, (modes, beta) in enumerate(classes):
    for jb, (w, s) in enumerate(modes):
        near = abs(w_num - w) < 2e-6
        numeric = m2_num[near].sum(axis=0)
        formula = 2 * np.pi / q0 * factors[ic] / s
        # mesh error of linear elements is of order 1e-3
        assert np.allclose(numeric, formula, rtol=3e-3, atol=1e-9)
        if ic > 1:
            assert near.sum() == 1
            assert abs(w_num[near][0] / w - 1) < 1e-4
        strength[ic, jb] = (formula, numeric)
        found = found + numeric
# transverse modes carry no potential
assert np.allclose(found, m2_num.sum(axis=0), rtol=1e-7)

static_num = (2 * m2_num / w_num[:, None]).sum(axis=0)
static_formula = 2 * np.pi / q0 * sum(
    f * c[1] for f, c in zip(factors, classes))
assert np.allclose(static_num, static_formula, rtol=3e-3)
bulk1 = 2 * np.pi / q0 * classes[0][1] * fb
ratio_unequal = static_num / bulk1
assert ratio_unequal[0] > 1.01  # unequal constants spoil the bulk value

eq1, eq2 = (10.0, 12.0, 0.0012), (10.0, 12.0, 0.0016)
w_eq, m2_eq = lattice_modes(eq1, eq2)
static_eq = (2 * m2_eq / w_eq[:, None]).sum(axis=0)
bulk_eq = 2 * np.pi / q0 * (1 / eq1[0] - 1 / eq1[1]) * fb
ratio_equal = static_eq / bulk_eq
assert np.allclose(ratio_equal, 1, rtol=3e-3)

# ---------- output ----------
print(f"well width d = {d:.0f} bohr = {d * BOHR_NM:.3f} nm")
print(f"mass = {mass} m_e, barrier = {barrier} hartree")
print(f"E1 = {k1**2 / 2 / mass:.6f}, E2 = {k2**2 / 2 / mass:.6f} hartree")
for label, psi in (("1", psi1), ("2", psi2)):
    p_out = np.sum((wz * psi**2)[abs(z) > a])
    print(f"state {label}: probability in barriers = {p_out:.5f}")
print("packet: centre 40 bohr, sigma 25 bohr, phase 0.05/bohr")
print(f"form factors (dimensionless) at q = {q0}/bohr, qd = {q0 * d:.1f}")
print("density confined  even-IF  odd-IF   half-sp  sum      bulk")
for i, n in enumerate(names):
    v = [conf[i], even[i], odd[i], half[i]]
    print(f"{n:7s}", " ".join(f"{x:.6f}" for x in v + [sum(v), fb[i]]))
width, km, p = well_powers[0][0]
terms = 4 * q0 / width / (q0**2 + km**2) * p[:, 0]
print("1-1 confined terms m=1,2,3:",
      " ".join(f"{x:.6f}" for x in terms[:3]))
print("1-1 density at other q: confined, interface, half-sp, bulk")
for q in q_list:
    c, e, o, s, b = table[q]
    print(f"q = {q:.3f}/bohr: {c[0]:.6f} {e[0] + o[0]:.6f}"
          f" {s[0]:.6f} {b[0]:.6f}")
print(f"largest sum-rule error, 1, 2 and 3 interfaces: {worst:.1e}")
twice = (conf + half + 2 * (even + odd)) / fb
print("sum/bulk if each interface branch is counted fully:")
print("  ", ", ".join(f"{n} {x:.4f}" for n, x in zip(names, twice)))
for label, m in (("1", mat1), ("2", mat2)):
    print(f"material {label}: eps_inf {m[0]}, eps_0 {m[1]},"
          f" TO {m[2]:.6f}, LO {omega_lo(m):.6f} hartree")
labels = ["confined", "half-space", "even IF", "odd IF"]
for ic, (modes, beta) in enumerate(classes):
    print(f"{labels[ic]}: static strength beta = {beta:.6f}")
    for jb, (w, s) in enumerate(modes):
        fo, nu = strength[ic, jb]
        print(f"  omega {w:.7f} hartree = {w * HARTREE_MEV:.3f} meV,"
              f" share of beta {2 / w / s / beta:.4f}")
        print(f"  packet M2 (hartree^2 bohr^2): formula {fo[3]:.4e},"
              f" lattice {nu[3]:.4e}")
print("static sum / bulk of material 1, unequal constants:")
print("  ", ", ".join(f"{n} {x:.4f}" for n, x in zip(names, ratio_unequal)))
print(f"equal constants: eps_inf {eq1[0]}, eps_0 {eq1[1]},"
      f" TO {eq1[2]} and {eq2[2]} hartree")
print("static sum / common bulk value:")
print("  ", ", ".join(f"{n} {x:.4f}" for n, x in zip(names, ratio_equal)))
print("no test failed")
```

Printed output:

```
well width d = 100 bohr = 5.292 nm
mass = 0.07 m_e, barrier = 0.012 hartree
E1 = 0.003085, E2 = 0.010569 hartree
state 1: probability in barriers = 0.09292
state 2: probability in barriers = 0.51579
packet: centre 40 bohr, sigma 25 bohr, phase 0.05/bohr
form factors (dimensionless) at q = 0.02/bohr, qd = 2.0
density confined  even-IF  odd-IF   half-sp  sum      bulk
1-1     0.259037 0.304467 0.000000 0.000742 0.564246 0.564246
1-2     0.030013 0.000000 0.082930 0.004013 0.116955 0.116955
2-2     0.036515 0.276925 0.000000 0.032271 0.345712 0.345712
packet  0.081131 0.096035 0.070802 0.020371 0.268339 0.268339
1-1 confined terms m=1,2,3: 0.258716 0.000000 0.000249
1-1 density at other q: confined, interface, half-sp, bulk
q = 0.005/bohr: 0.088730 0.760028 0.000266 0.849024
q = 0.020/bohr: 0.259037 0.304467 0.000742 0.564246
q = 0.080/bohr: 0.195154 0.019837 0.001075 0.216066
largest sum-rule error, 1, 2 and 3 interfaces: 6.6e-07
sum/bulk if each interface branch is counted fully:
   1-1 1.5396, 1-2 1.7091, 2-2 1.8010, packet 1.6217
material 1: eps_inf 11.0, eps_0 13.0, TO 0.001200, LO 0.001305 hartree
material 2: eps_inf 8.0, eps_0 10.0, TO 0.001600, LO 0.001789 hartree
confined: static strength beta = 0.013986
  omega 0.0013045 hartree = 35.498 meV, share of beta 1.0000
  packet M2 (hartree^2 bohr^2): formula 2.3252e-04, lattice 2.3244e-04
half-space: static strength beta = 0.025000
  omega 0.0017889 hartree = 48.677 meV, share of beta 1.0000
  packet M2 (hartree^2 bohr^2): formula 1.4310e-04, lattice 1.4302e-04
even IF: static strength beta = 0.019043
  omega 0.0012420 hartree = 33.795 meV, share of beta 0.2804
  packet M2 (hartree^2 bohr^2): formula 1.0002e-04, lattice 1.0003e-04
  omega 0.0017041 hartree = 46.372 meV, share of beta 0.7196
  packet M2 (hartree^2 bohr^2): formula 3.5228e-04, lattice 3.5230e-04
odd IF: static strength beta = 0.017613
  omega 0.0012557 hartree = 34.169 meV, share of beta 0.4014
  packet M2 (hartree^2 bohr^2): formula 9.8740e-05, lattice 9.8748e-05
  omega 0.0016792 hartree = 45.695 meV, share of beta 0.5986
  packet M2 (hartree^2 bohr^2): formula 1.9689e-04, lattice 1.9691e-04
static sum / bulk of material 1, unequal constants:
   1-1 1.1961, 1-2 1.2108, 2-2 1.3631, packet 1.2575
equal constants: eps_inf 10.0, eps_0 12.0, TO 0.0012 and 0.0016 hartree
static sum / common bulk value:
   1-1 1.0000, 1-2 0.9999, 2-2 1.0000, packet 0.9999
no test failed
```
